# The Schrieffer–Wolff generator and effective Hamiltonian through third order

Let a Hermitian Hamiltonian on a finite-dimensional space be $H=H_0+\lambda V$, where $H_0$ is diagonal and $\lambda$ is a real parameter that counts orders. The eigenstates of $H_0$ are divided into two groups. The model states, labelled $m,n,r$, are those whose physics is to be kept. The remote states, labelled $k,l$, are to be eliminated. Their energies are $E_m$ and $E_l$, and the differences between the groups are written

$$\Delta_{ml}=E_m-E_l .$$

The one assumption about the spectrum is that no $\Delta_{ml}$ vanishes. Degeneracies within either group are allowed. The projectors on the two groups are $P_0$ and $Q_0=1-P_0$.

An operator is called diagonal below if it connects states within the same group, and off-diagonal if it connects the two groups. The perturbation is split accordingly as $V=V_d+V_o$, with $V_d=P_0VP_0+Q_0VQ_0$ and $V_o=P_0VQ_0+Q_0VP_0$. Thus $V_d$ may have elements between different states of one group.

We seek a unitary transformation

$$H'=e^{S}He^{-S},\qquad S^\dagger=-S,$$

that removes the off-diagonal part of the Hamiltonian. The model block of $H'$ is then the effective Hamiltonian $H_{\rm eff}$, and its eigenvalues are eigenvalues of $H$. This requirement alone does not fix $S$, since a further unitary rotation within the model space leaves the blocks decoupled. The Schrieffer–Wolff choice is to make $S$ itself off-diagonal, so that it contains no rotation generator within a group.

For small $\lambda$ such an $S$ exists and is unique among small generators. To see this, regard the off-diagonal part of $e^{S}He^{-S}$ as a function of $S$ and $\lambda$. It vanishes at $S=0$, $\lambda=0$, and its linear change with $S$ at that point is $[S,H_0]$, whose elements are

$$[S,H_0]_{ml}=S_{ml}E_l-E_mS_{ml}=-\Delta_{ml}S_{ml}.$$

Since every $\Delta_{ml}$ is nonzero, this linear map can be inverted. The implicit function theorem then gives a unique analytic solution near zero,

$$S=\lambda S_1+\lambda^2S_2+\lambda^3S_3+\cdots .$$

To expand $H'$, let $H(t)=e^{tS}He^{-tS}$. Differentiation gives $dH(t)/dt=[S,H(t)]$, so repeated differentiation at $t=0$ produces nested commutators. The Taylor series evaluated at $t=1$ is

$$H'=H+[S,H]+\frac12[S,[S,H]]+\frac16[S,[S,[S,H]]]+\cdots .$$

Each commutator with the off-diagonal $S$ turns a diagonal operator into an off-diagonal one, and the reverse. Off-diagonal terms of $H'$ therefore contain either an odd number of commutators acting on $H_0+\lambda V_d$, or an even number acting on $\lambda V_o$. Because $S$ begins at order $\lambda$, the off-diagonal part is

$$\lambda V_o+[S,H_0+\lambda V_d]+O(\lambda^3).$$

Setting its first two orders to zero gives

$$[S_1,H_0]=-V_o,\qquad [S_2,H_0]=-[S_1,V_d].$$

The element of $[S_1,H_0]$ found above turns the first equation into $-\Delta_{ml}(S_1)_{ml}=-V_{ml}$. Hence

$$(S_1)_{ml}=\frac{V_{ml}}{\Delta_{ml}},\qquad
(S_1)_{lm}=-(S_1)_{ml}^*=-\frac{V_{lm}}{\Delta_{ml}} .$$

The second equation gives $(S_2)_{ml}=[S_1,V_d]_{ml}/\Delta_{ml}$. In the product $S_1V_d$ the intermediate state must be remote, while in $V_dS_1$ it must be a model state. Therefore

$$(S_2)_{ml}=\sum_k\frac{V_{mk}V_{kl}}{\Delta_{ml}\Delta_{mk}}
-\sum_r\frac{V_{mr}V_{rl}}{\Delta_{ml}\Delta_{rl}},
\qquad (S_2)_{lm}=-(S_2)_{ml}^* .$$

The diagonal part of $H'$ has the opposite parity. Through third order it is

$$H_0+\lambda V_d+[S,\lambda V_o]+\frac12[S,[S,H_0+\lambda V_d]]+O(\lambda^4).$$

The next terms are three commutators acting on $\lambda V_o$ and four acting on $H_0$, both of fourth order. The second-order part, with $[S_1,H_0]=-V_o$ inserted, is

$$[S_1,V_o]+\frac12[S_1,[S_1,H_0]]
=[S_1,V_o]-\frac12[S_1,V_o]=\frac12[S_1,V_o].$$

At third order, $S_1$ and $S_2$ can occur in either position in the double commutator with $H_0$:

$$[S_2,V_o]+\frac12[S_1,[S_1,V_d]]
+\frac12[S_1,[S_2,H_0]]+\frac12[S_2,[S_1,H_0]].$$

The third term equals $-\frac12[S_1,[S_1,V_d]]$ and cancels the second. The fourth equals $-\frac12[S_2,V_o]$ and removes half of the first. What remains is $\frac12[S_2,V_o]$. The generator $S_3$ is not needed, because its only contribution at this order, $[S_3,H_0]$, is off-diagonal.

Let $H_2$ and $H_3$ denote the coefficients of $\lambda^2$ and $\lambda^3$ in the model block. The second-order element is

$$(H_2)_{mn}=\frac12\sum_l\left[(S_1)_{ml}V_{ln}-V_{ml}(S_1)_{ln}\right].$$

In the first product $S_1$ supplies $1/\Delta_{ml}$. In the second it supplies $-1/\Delta_{nl}$, and the minus sign of the commutator makes this contribution positive. Thus

$$\boxed{(H_2)_{mn}=\frac12\sum_l V_{ml}V_{ln}
\left(\frac1{E_m-E_l}+\frac1{E_n-E_l}\right)}$$

The system leaves one model state, visits a remote state and returns to a model state. The initial and final model states enter symmetrically, as Hermiticity requires. For $m=n$ the bracket becomes $2/\Delta_{ml}$, and the element is the usual second-order shift $\sum_l|V_{ml}|^2/\Delta_{ml}$, to which a remote level above $E_m$ contributes negatively.

The average is taken over the inverse denominators. Replacing it by the inverse of the average denominator gives a different weight. With $a=\Delta_{ml}$, $b=\Delta_{nl}$ and $a+b\ne0$,

$$\frac12\left(\frac1a+\frac1b\right)-\frac2{a+b}
=\frac{(a+b)^2-4ab}{2ab(a+b)}
=\frac{(a-b)^2}{2ab(a+b)} .$$

Since $a-b=E_m-E_n$, the two weights agree for degenerate model levels and differ at second order in a small model splitting.

For the third-order element the same commutator gives

$$(H_3)_{mn}=\frac12\sum_l\left[(S_2)_{ml}V_{ln}-V_{ml}(S_2)_{ln}\right].$$

Insert $S_2$, and use $(S_2)_{ln}=-(S_2)_{nl}^*$ in the second product. In the first product the names $k$ and $l$ are exchanged in the double remote sum. The result is

$$\begin{aligned}
(H_3)_{mn}={}&\frac12\sum_{lk}V_{ml}V_{lk}V_{kn}
\left(\frac1{\Delta_{ml}\Delta_{mk}}+\frac1{\Delta_{nl}\Delta_{nk}}\right)\\
&-\frac12\sum_{lr}\left(
\frac{V_{mr}V_{rl}V_{ln}}{\Delta_{ml}\Delta_{rl}}
+\frac{V_{ml}V_{lr}V_{rn}}{\Delta_{nl}\Delta_{rl}}\right).
\end{aligned}$$

The effective Hamiltonian is therefore

$$(H_{\rm eff})_{mn}=E_m\delta_{mn}+\lambda V_{mn}
+\lambda^2(H_2)_{mn}+\lambda^3(H_3)_{mn}+O(\lambda^4).$$

The first line of $H_3$ describes propagation within the remote space. The second contains the direct couplings within the model space. When all model levels equal $E_0$, it accounts for the reduced model component of the transformed states. To see this, define $N_{mn}=\sum_lV_{ml}V_{ln}/(E_0-E_l)^2$. The model block of $S_1^2$ is $-N$, so the model block of $e^{-S}$ is $1-\frac12\lambda^2N$ to second order. Sandwiching the direct coupling $\lambda P_0VP_0$ between two such factors gives the third-order correction $-\frac12(NV+VN)$, with $V$ restricted to the model space. This is the second line of $H_3$.

A single model state and a single remote state give another useful limit. Let their energies be $0$ and $\Delta>0$, let their coupling be $v$, taken real, and let the perturbation have diagonal elements $V_{11}$ and $V_{22}$. Then

$$H_2=-\frac{v^2}{\Delta},\qquad
H_3=\frac{v^2(V_{22}-V_{11})}{\Delta^2}.$$

These are the first terms in the expansion of $-\lambda^2v^2/[\Delta+\lambda(V_{22}-V_{11})]$. Here third order corrects the gap used in second order. If both diagonal elements vanish, the lower eigenvalue is

$$\frac\Delta2-\sqrt{\frac{\Delta^2}{4}+\lambda^2v^2}
=-\frac{\lambda^2v^2}{\Delta}+\frac{\lambda^4v^4}{\Delta^3}+\cdots ,$$

so the first omitted term is small when $|\lambda v|\ll\Delta$.

The symmetric average belongs to the chosen transformation and is not implied by the eigenvalues alone. Let the columns of $A$ contain the model components of the exact eigenstates that grow out of the model space, and let $\varepsilon$ be the diagonal matrix of their energies. The Bloch effective Hamiltonian is $H_B=A\varepsilon A^{-1}$. If the columns of the unitary matrix $W$ are eigenvectors of $H_{\rm eff}$, the full eigenstates are obtained by applying $e^{-S}$ to them. Consequently $A=CW$, where $C$ is the model block of $e^{-S}$, and

$$H_B=CW\varepsilon W^\dagger C^{-1}=CH_{\rm eff}C^{-1}.$$

Only even powers of $S$ contribute to $C$, so $C$ is Hermitian. Near $\lambda=0$ it is also positive and can be written $C=e^{-K}$, with $K$ Hermitian. Since $C=1+\frac12\lambda^2P_0S_1^2P_0+O(\lambda^3)$, the leading part of $K$ is $\lambda^2K_2$, where

$$(K_2)_{mn}=\frac12\sum_l\frac{V_{ml}V_{ln}}{\Delta_{ml}\Delta_{nl}} .$$

Expanding the similarity transformation gives

$$H_B=H_{\rm eff}-[K,H_{\rm eff}]
+\frac12[K,[K,H_{\rm eff}]]+\cdots .$$

At second order the added element is $-[K_2,H_0]_{mn}=(E_m-E_n)(K_2)_{mn}$. Because $E_m-E_n=\Delta_{ml}-\Delta_{nl}$, it equals

$$\frac12\sum_lV_{ml}V_{ln}
\left(\frac1{\Delta_{nl}}-\frac1{\Delta_{ml}}\right).$$

Adding $H_2$ leaves the single inverse denominator $1/\Delta_{nl}$. The Bloch form is therefore generally non-Hermitian, although it has the same eigenvalues. The commutator $[K,H_{\rm eff}]$ is anti-Hermitian, and the double commutator begins at order $\lambda^4$. The Hermitian part of $H_B$ thus agrees with $H_{\rm eff}$ through third order.

For a numerical example, take two model levels at $E_1=0$ and $E_2=0.30$ Ry, and two remote levels at $E_3=1.00$ and $E_4=1.40$ Ry. Set $\lambda=1$. The perturbation is real and has no diagonal elements. Its couplings, in Ry, are

$$\begin{gathered}
V_{12}=0.02,\quad V_{13}=0.10,\quad V_{14}=0.06,\\
V_{23}=0.08,\quad V_{24}=-0.04,\quad V_{34}=0.10 .
\end{gathered}$$

These are model parameters and represent no particular material. The spectral norm of $V$ is 0.184 Ry, less than half the 0.70 Ry gap between the groups. No eigenvalue can move by more than this norm, so the groups remain separated as $\lambda$ rises from zero to one. Separation at real $\lambda$ does not by itself prove that the series converges at $\lambda=1$.

For the path through level 3, the inverse denominators are $-1.0000$ and $-1.4286$ Ry$^{-1}$. Their average is $-1.2143$ Ry$^{-1}$, whereas the inverse of the average denominator is $-1.1765$ Ry$^{-1}$. For level 4 the average is $-0.8117$ Ry$^{-1}$. In Ry,

$$\begin{aligned}
(H_2)_{12}&=(0.10)(0.08)(-1.2143)+(0.06)(-0.04)(-0.8117)\\
&=-0.009714+0.001948=-0.007766 .
\end{aligned}$$

The two paths have opposite signs because $V_{24}$ is negative. The Bloch form would instead have second-order elements $-0.00925$ Ry in position 12 and $-0.00629$ Ry in position 21. The diagonal elements of $H_2$, in Ry, are

$$\begin{aligned}
(H_2)_{11}&=-\frac{0.10^2}{1.00}-\frac{0.06^2}{1.40}=-0.012571,\\
(H_2)_{22}&=-\frac{0.08^2}{0.70}-\frac{0.04^2}{1.10}=-0.010597 .
\end{aligned}$$

For third order we need $S_2$. Its first element follows from $(S_1)_{14}=0.06/(-1.40)=-0.042857$ and $(S_1)_{23}=0.08/(-0.70)=-0.114286$:

$$(S_2)_{13}=\frac{(S_1)_{14}V_{43}-V_{12}(S_1)_{23}}{E_1-E_3}
=\frac{(-0.042857)(0.10)-(0.02)(-0.114286)}{-1.00}=0.002000 .$$

The same formula gives $(S_2)_{14}=0.007662$, $(S_2)_{23}=-0.008052$ and $(S_2)_{24}=0.009610$. For real matrices the commutator becomes $(H_3)_{mn}=\frac12\sum_l[(S_2)_{ml}V_{ln}+V_{ml}(S_2)_{nl}]$. In Ry,

$$\begin{aligned}
(H_3)_{11}&=(0.10)(0.002000)+(0.06)(0.007662)=0.000660,\\
(H_3)_{12}&=\tfrac12[(0.002000)(0.08)+(0.007662)(-0.04)\\
&\qquad+(0.10)(-0.008052)+(0.06)(0.009610)]=-0.000188,\\
(H_3)_{22}&=(0.08)(-0.008052)+(-0.04)(0.009610)=-0.001029 .
\end{aligned}$$

Adding the terms through third order, and rounding after the sum, gives

$$H_{\rm eff}\simeq
\begin{pmatrix}-0.01191&0.01205\\0.01205&0.28837\end{pmatrix}\ {\rm Ry}.$$

Diagonalizing the effective matrix at successive orders, and the full four-level matrix numerically, gives these energies in Ry:

| Calculation | Lower level | Upper level |
|---|---:|---:|
| First order | −0.00133 | 0.30133 |
| Second order | −0.01307 | 0.28990 |
| Third order | −0.01239 | 0.28886 |
| Full matrix | −0.01230 | 0.28899 |

Relative to full diagonalization of this model, the larger of the two level errors falls from 0.0123 Ry at first order to 0.0009 Ry at second and 0.00014 Ry at third. The third-order levels correspond to $-0.169$ and $3.930$ eV, compared with $-0.167$ and $3.932$ eV from the full matrix.

Individual elements need not improve at each order. To compare them we need $H_{\rm eff}$ without expansion. Let $P$ and $Q=1-P$ be the projectors on the exact eigenstates belonging to the two groups. Since $P=e^{-S}P_0e^S$ and $Q=e^{-S}Q_0e^S$,

$$PP_0+QQ_0=e^{-S}(P_0e^SP_0+Q_0e^SQ_0)=e^{-S}\cosh S .$$

For small $S$ the last factor is Hermitian and positive, so $e^{-S}$ is the unitary factor in the polar decomposition of the left side. Computed numerically in this way, the unexpanded element 12 is 0.01220 Ry. The second-order value, $0.02-0.007766=0.01223$ Ry, is closer to it than the third-order value of 0.01205 Ry. In this element the omitted higher orders largely cancel the third-order term, while both diagonal elements are improved by third order.

The expansion loses its justification when a coupling $|\lambda V_{ml}|$ is comparable with $|\Delta_{ml}|$, because the leading term $\lambda S_1$ of the generator is then no longer small. Strong couplings within a group can also spoil it: relative to $\lambda S_1$, the term $\lambda^2S_2$ carries an extra factor $\lambda V_{kl}$ or $\lambda V_{mr}$ divided by a gap between the groups. Many individually weak couplings can add up to a large $S$. If a remote level comes close to the model levels and couples to them, it should be moved into the model space, provided that the enlarged model space is well separated from the other remote levels. Its coupling to the model levels is then diagonalized without expansion in the small gap.
